# The equilibrium constant for cuprous disproportionation from two standard potentials

## Problem

In water, the cuprous ion can react with itself to give the cupric ion and copper metal:

$$2\,\mathrm{Cu^+(aq)} \rightleftharpoons \mathrm{Cu^{2+}(aq)} + \mathrm{Cu(s)}.$$

The standard reduction potentials at 298.15 K, against the standard hydrogen electrode, are

$$\mathrm{Cu^{2+}+e^-\to Cu^+},\quad E_1^\circ=0.153\ \mathrm{V};\qquad \mathrm{Cu^{+}+e^-\to Cu},\quad E_2^\circ=0.521\ \mathrm{V}.$$

(a) Calculate the equilibrium constant $K$ of the disproportionation.

(b) Find the standard potential of the couple Cu²⁺/Cu, and use it to obtain $K$ by a second route.

(c) A solution is prepared with 0.0100 mol/L of Cu⁺ and no Cu²⁺. Find its equilibrium composition and the potential of a copper electrode in it.

(d) At what initial concentration would half of the Cu⁺ survive? What does this imply for a Pourbaix diagram?

(e) How many figures of $K$ do the given potentials support?

Take solute activities relative to 1 mol/L and the activity of pure copper metal as 1. For parts (c) and (d), set the activity coefficients to one and ignore complexes, hydrolysis, oxides and oxidation by air.

## Solution

### (a) The equilibrium constant

**From potentials to Gibbs energies.** When a cell works reversibly at constant temperature and pressure, the electrical work it delivers equals the decrease in Gibbs energy. If $n$ moles of electrons pass through a voltage $E$ per mole of reaction, that work is $nFE$, where $F$ is the Faraday constant. Therefore

$$\Delta G=-nFE .$$

A potential against the standard hydrogen electrode belongs to a complete cell, in which hydrogen supplies the electrons. The two given potentials thus describe

$$\text{(1)}\quad \mathrm{Cu^{2+}+\tfrac12 H_2\to Cu^+ + H^+},\qquad \Delta G_1^\circ=-FE_1^\circ,$$

$$\text{(2)}\quad \mathrm{Cu^{+}+\tfrac12 H_2\to Cu + H^+},\qquad \Delta G_2^\circ=-FE_2^\circ.$$

Reversing (1) and adding it to (2) gives

$$\mathrm{Cu^+ + H^+ + Cu^+ +\tfrac12H_2\to Cu^{2+}+\tfrac12H_2+Cu+H^+}.$$

The hydrogen species cancel, and the disproportionation remains. Reversing a reaction changes the sign of its Gibbs energy, so

$$\Delta G^\circ=\Delta G_2^\circ-\Delta G_1^\circ=-F(E_2^\circ-E_1^\circ).$$

The potential difference is $0.521-0.153=0.368$ V. With $F=96485.33$ C/mol,

$$\Delta G^\circ=-(96485.33\ \mathrm{C/mol})(0.368\ \mathrm{V})=-35.51\ \mathrm{kJ/mol},$$

or $-0.368$ eV per reaction event. One reaction event consumes two cuprous ions but transfers one electron: one ion loses it and the other gains it. The negative sign means that the reaction runs to the right when all species are in their standard states.

**The equilibrium condition.** Let the reaction advance by a small amount $d\xi$. The amount of Cu⁺ changes by $-2\,d\xi$, and the amounts of Cu²⁺ and Cu each change by $+d\xi$. At constant temperature and pressure,

$$\frac{dG}{d\xi}=\mu(\mathrm{Cu^{2+}})+\mu(\mathrm{Cu})-2\mu(\mathrm{Cu^+}).$$

Each chemical potential has the form $\mu_i=\mu_i^\circ+RT\ln a_i$, where $a_i$ is the activity. Collecting the standard terms into $\Delta G^\circ$ and the logarithms into one gives

$$\frac{dG}{d\xi}=\Delta G^\circ+RT\ln Q,\qquad Q=\frac{a(\mathrm{Cu^{2+}})\,a(\mathrm{Cu})}{a(\mathrm{Cu^+})^2}.$$

At equilibrium $G$ is at its minimum, so this derivative vanishes. The value of $Q$ at that point is $K$, and hence

$$\ln K=-\frac{\Delta G^\circ}{RT}=\frac{F(E_2^\circ-E_1^\circ)}{RT}.$$

At 298.15 K, $RT/F=0.025693$ V. Therefore

$$\ln K=\frac{0.368}{0.025693}=14.323,\qquad K=e^{14.323}=1.66\times10^6 .$$

$K$ is dimensionless because activities are. A difference of about a third of a volt produces a factor of more than a million because it is some fourteen times the thermal voltage $RT/F$. The reverse reaction, in which copper metal reduces Cu²⁺ to Cu⁺, has the constant $1/K=6.02\times10^{-7}$.

### (b) The two-electron route

Adding reactions (1) and (2) cancels Cu⁺ and gives

$$\text{(3)}\quad \mathrm{Cu^{2+}+H_2\to Cu+2H^+}.$$

Two electrons are transferred, so $\Delta G_3^\circ=-2FE_3^\circ$. Since Gibbs energies add,

$$-2FE_3^\circ=-FE_1^\circ-FE_2^\circ,$$

$$E_3^\circ=\frac{E_1^\circ+E_2^\circ}{2}=\frac{0.153+0.521}{2}\ \mathrm{V}=0.337\ \mathrm{V}.$$

The potentials are averaged, not summed, because a potential is an energy per unit charge and twice the charge passes in (3).

Now take reaction (2) twice and subtract reaction (3). The hydrogen species cancel again, leaving

$$\mathrm{2Cu^+ + Cu\to Cu^{2+}+2Cu}.$$

Removing one Cu from each side gives the disproportionation. Its Gibbs energy is

$$\Delta G^\circ=2(-FE_2^\circ)-(-2FE_3^\circ)=-2F(E_2^\circ-E_3^\circ).$$

The corresponding cell voltage is $0.521-0.337=0.184$ V, half the value in part (a), but two electrons now pass per mole of reaction. The product $nE^\circ$ is $2\times0.184=0.368$ V, as before, so $K$ is unchanged. The voltage depends on which two electrodes make up the cell. The Gibbs energy belongs to the net reaction and does not depend on that choice.

### (c) Composition at 0.0100 mol/L

Let $c_0$ be the initial concentration of Cu⁺, and let $x$ and $y$ be the equilibrium concentrations of Cu⁺ and Cu²⁺. These symbols stand for numerical values in mol/L. Let $m$ be the amount of metal formed per litre of solution, in moles.

Copper is conserved, and the charge of the dissolved copper must still balance that of the unreactive anions:

$$x+y+m=c_0,\qquad x+2y=c_0 .$$

Subtracting the first equation from the second gives $y=m$: each cupric ion is accompanied by one metal atom. The second equation gives

$$y=\frac{c_0-x}{2}.$$

With activity coefficients of one and metal present, $K=y/x^2$. Inserting $y$ and multiplying by $2x^2$,

$$2Kx^2=c_0-x\quad\Longrightarrow\quad 2Kx^2+x-c_0=0 .$$

A concentration cannot be negative, so the positive root applies:

$$x=\frac{-1+\sqrt{1+8Kc_0}}{4K}.$$

Here $8Kc_0=1.3292\times10^5$, whose square root, after adding 1, is 364.6. Thus

$$x=\frac{363.6}{4(1.6615\times10^6)}=5.47\times10^{-5}\ \text{mol/L},$$

$$y=m=\frac{0.0100-0.0000547}{2}=4.97\times10^{-3}\ \text{mol/L}.$$

Only 0.547 percent of the initial Cu⁺ remains. Nearly half of the copper is now Cu²⁺, and an equal amount is metal.

**A check by minimizing the Gibbs energy.** The same composition can be found without using $K$. In an ideal dilute solution the solutes lower the chemical potential of the solvent by $RT\sum_i n_i/n_w$, where $n_i$ are the amounts of solute and $n_w$ is the amount of solvent. Multiplied by $n_w$, this contributes $-RT\sum_i n_i$ to $G$. Per litre, apart from a constant,

$$g=\sum_i c_i(\mu_i^\circ+RT\ln c_i-RT)+m\,\mu^\circ(\mathrm{Cu}),$$

where the sum runs over Cu⁺ and Cu²⁺. The term $-RT$ matters because the number of dissolved ions changes in the reaction. With the metal as zero of energy, and with the convention $\mu^\circ(\mathrm{H^+})=\tfrac12\mu^\circ(\mathrm{H_2})$, reactions (2) and (3) give $\mu^\circ(\mathrm{Cu^+})=FE_2^\circ$ and $\mu^\circ(\mathrm{Cu^{2+}})=2FE_3^\circ=F(E_1^\circ+E_2^\circ)$.

With $y=m=(c_0-x)/2$, $g$ depends on $x$ alone. Its second derivative is

$$\frac{d^2g}{dx^2}=RT\left(\frac1x+\frac1{4y}\right)>0,$$

so there is a single minimum. Locating it numerically gives $x=5.471\times10^{-5}$ mol/L and $y/x^2=1.6615\times10^6$, in agreement with the formulas. The numerical output lists both sets of values.

**The electrode potential.** For a reduction with $n$ electrons, inserting $\Delta G=-nFE$ into $\Delta G=\Delta G^\circ+RT\ln(a_{\rm red}/a_{\rm ox})$ and dividing by $-nF$ gives the Nernst equation,

$$E=E^\circ+\frac{RT}{nF}\ln\frac{a_{\rm ox}}{a_{\rm red}}.$$

For the three couples this means

$$E_1=0.153+0.025693\ln\frac{4.973\times10^{-3}}{5.471\times10^{-5}}=0.2689\ \mathrm{V},$$

$$E_2=0.521+0.025693\ln(5.471\times10^{-5})=0.2689\ \mathrm{V},$$

$$E_3=0.337+\frac{0.025693}{2}\ln(4.973\times10^{-3})=0.2689\ \mathrm{V}.$$

A copper electrode in this solution therefore stands at about 0.269 V against the standard hydrogen electrode. The agreement is the electrical form of the equilibrium condition. Setting $E_1=E_2$ gives

$$E_2^\circ-E_1^\circ=\frac{RT}{F}\left(\ln\frac yx-\ln x\right)=\frac{RT}{F}\ln\frac{y}{x^2},$$

which is the result of part (a) with $K=y/x^2$. If the potentials differed, electrons could still pass from one couple to the other with a release of Gibbs energy.

### (d) Dilution and the Pourbaix diagram

Let $f=x/c_0$ be the surviving fraction, and write $s=\sqrt{1+8Kc_0}$. Multiplying the numerator and denominator of $x=(s-1)/(4K)$ by $s+1$, and using $s^2-1=8Kc_0$, gives

$$f=\frac{8Kc_0}{4Kc_0(s+1)}=\frac{2}{1+\sqrt{1+8Kc_0}} .$$

The fraction depends only on the product $Kc_0$. Half survives when the denominator is 4, which requires $\sqrt{1+8Kc_0}=3$, or $Kc_0=1$. Hence

$$c_0=\frac1K=6.02\times10^{-7}\ \text{mol/L}.$$

Minimizing the Gibbs energy at this concentration also gives a surviving part of 50.00 percent.

The two limits show how the balance shifts:

- For $Kc_0\gg1$, the square root dominates and $f\approx1/\sqrt{2Kc_0}$. Disproportionation is nearly complete.
- For $Kc_0\ll1$, $\sqrt{1+8Kc_0}\approx1+4Kc_0$, so $f\approx1-2Kc_0$. Nearly all the Cu⁺ survives.

Dilution favours Cu⁺ because the reaction replaces two dissolved ions by one. Diluting an equilibrium solution by a factor $\lambda>1$ divides $y$ by $\lambda$ and $x^2$ by $\lambda^2$. The quotient $y/x^2$ rises to $\lambda K$, and the reaction must run backwards to restore $K$. This needs copper metal: if the metal has been removed, dilution cannot regenerate Cu⁺.

The same concentration appears in a Pourbaix diagram, which shows the stable form of an element as a function of potential and pH. Consider free Cu⁺, free Cu²⁺ and the metal, and draw the boundaries for a chosen dissolved activity $a$. Neither one-electron reduction involves H⁺, so both boundaries are horizontal:

- Cu⁺ predominates over Cu²⁺ below $E_1^\circ$, where their activities are equal.
- Cu⁺ at activity $a$ is stable against deposition as metal above $E_2^\circ+(RT/F)\ln a$.

A field for Cu⁺ exists if the second boundary lies below the first:

$$E_2^\circ+\frac{RT}{F}\ln a<E_1^\circ\quad\Longrightarrow\quad \ln a<-\ln K\quad\Longrightarrow\quad a<\frac1K .$$

A diagram drawn for $a=10^{-6}$ thus has no field for free Cu⁺, since $10^{-6}$ exceeds $6.02\times10^{-7}$. In such a diagram Cu²⁺ borders directly on the metal. The absence of a field does not mean that the concentration of Cu⁺ is zero, as part (c) shows. Where oxides or hydroxides are stable, they must be added to the comparison.

### (e) Significant figures and limits of validity

Each potential is given to 1 mV, so rounding may have altered it by up to 0.5 mV. In the worst case the difference is off by 1 mV. An error $\delta E$ multiplies $K$ by $\exp(F\delta E/RT)$, which for $+1$ mV is

$$\exp\left(\frac{0.001}{0.025693}\right)=1.0397 .$$

This is a change of 4 percent relative to $K$. Rounding alone therefore allows values from $1.60\times10^6$ to $1.73\times10^6$. The potentials support two figures, the second of them uncertain by about one unit, and the result should be quoted as

$$K\approx1.7\times10^6\quad\text{at }298.15\ \mathrm{K}.$$

The further digits used above serve to follow the arithmetic. Any experimental uncertainty in the potentials comes in addition to the rounding.

Three conditions limit the use of this number:

1. **Temperature.** At another temperature the standard potentials themselves change. Altering $T$ in the exponent while keeping 0.368 V is not sufficient.

2. **Activity coefficients.** In a real solution $K=\gamma_{2}y/(\gamma_{1}x)^2$, where $\gamma_1$ and $\gamma_2$ are the activity coefficients of Cu⁺ and Cu²⁺. The concentration quotient is then $y/x^2=K\gamma_1^2/\gamma_2$. The constant $K$ is unaffected, but the composition in part (c) shifts.

3. **Complexing.** Suppose a ligand binds Cu⁺ but not Cu²⁺, so that only a fraction $\alpha$ of the dissolved cuprous copper is free. With $x$ now the total dissolved cuprous concentration, $K=y/(\alpha x)^2$, and therefore $y/x^2=\alpha^2K$. For $\alpha=10^{-3}$ this quotient falls by a factor of $10^6$, to about 1.7. A suitable ligand can thus keep much more copper in the cuprous state, although $K$ for the free ions is the same.

The equilibrium constant says nothing about rate. It fixes the composition towards which the solution tends, not the time needed to reach it.

## Computed values

```
Temperature: 298.15 K
Gas constant R: 8.31446 J/(mol K)
Faraday constant F: 96485.33 C/mol
Thermal voltage RT/F: 0.025693 V
E standard Cu2+/Cu+: 0.153 V
E standard Cu+/Cu: 0.521 V
Standard cell voltage, n=1: 0.368 V
Standard reaction Gibbs energy: -35.51 kJ/mol
Same, per reaction event: -0.368 eV
ln K: 14.323 (dimensionless)
log10 K: 6.220 (dimensionless)
K from formula: 1.6615e+06 (dimensionless)
K from Gibbs minimization: 1.6615e+06 (dimensionless)
K of reverse reaction: 6.019e-07 (dimensionless)
E standard Cu2+/Cu: 0.337 V
Standard cell voltage, n=2: 0.184 V
K factor for +1 mV: 1.0397 (dimensionless)
K for -1 mV: 1.598e+06 (dimensionless)
K for +1 mV: 1.727e+06 (dimensionless)
Starting Cu+: 0.0100 mol/L
Product 8*K*c0: 1.3292e+05 (dimensionless)
Final Cu+ from quadratic: 5.471e-05 mol/L
Final Cu+ from minimization: 5.471e-05 mol/L
Final Cu2+: 4.973e-03 mol/L
Copper metal formed per litre: 4.973e-03 mol/L
Cu+ remaining: 0.547 percent
Common potential, Cu2+/Cu+: 0.2689 V
Common potential, Cu+/Cu: 0.2689 V
Common potential, Cu2+/Cu: 0.2689 V
Starting Cu+ for half survival: 6.019e-07 mol/L
Surviving part there: 50.00 percent
```
